# The electron temperature at which GaAs Gamma and L populations are equal

## Problem

Conduction electrons in n-type GaAs are heated by an electric field while the lattice stays at 300 K. The lowest conduction-band minimum is at the zone centre, $\Gamma$. Higher minima lie at the L points, $\Delta=0.29$ eV above it. All valleys are taken as parabolic. The $\Gamma$ valley is isotropic, with mass $m_\Gamma=0.067$. Each L valley is an ellipsoid with longitudinal mass $m_l=1.9$ and transverse mass $m_t=0.075$. Masses are in units of the free-electron mass $m_e$, and the values are rough typical ones for GaAs.

Assume that the electrons of both kinds of valley follow Boltzmann distributions with one electron temperature $T$ and one quasi-Fermi level $\mu$. Let $n_\Gamma$ be the electron density in the $\Gamma$ valley and $n_L$ the total density in all L valleys.

(a) Estimate by scaling the temperature $T^*$ at which $n_L=n_\Gamma$.
(b) Derive $T^*$ within the model, and show that there is no second crossing.
(c) Compare the two results, and find how far the neglected effects move the answer.

## First estimate by scaling

The one energy given is $\Delta$, so $k_BT^*$ must be $\Delta$ times a pure number. If that number were one, the temperature would be
$$\frac{\Delta}{k_B}=3365\ \text{K}.$$
This ignores the fact that the valleys offer different numbers of states, so the next step is to count them roughly.

An electron with thermal energy $k_BT$ can reach wavevectors up to about $\sqrt{2mm_ek_BT}/\hbar$ along an axis of mass $m$. The number of accessible states is proportional to the product of three such widths, hence to the square root of the product of the three masses. Relative to $\Gamma$, one L valley is wider by $\sqrt{1.9/0.067}\approx5$ along its long axis and by $\sqrt{0.075/0.067}\approx1$ along each short axis. It therefore holds about 5 times as many states. There are four L valleys, as shown below, which makes the ratio about 20.

The L states are less occupied by the factor $e^{-\Delta/k_BT}$. Equality requires $20\,e^{-\Delta/k_BT}\approx1$, so
$$T^*\approx\frac{3365\ \text{K}}{\ln20}\approx1120\ \text{K}.$$

## Solution within the model

**Number of L valleys.** With cubic lattice constant $a$, the L points are $(2\pi/a)(\pm\tfrac12,\pm\tfrac12,\pm\tfrac12)$, eight in all. Two of them are the same point of the band structure if they differ by a reciprocal lattice vector. Write a difference as $(2\pi/a)(h,k,l)$; between L points $h,k,l$ are integers. The lattice is face-centred cubic, with primitive vectors $(a/2)(0,1,1)$, $(a/2)(1,0,1)$ and $(a/2)(1,1,0)$. The scalar products are $\pi(k+l)$, $\pi(h+l)$ and $\pi(h+k)$, and each must be a multiple of $2\pi$. Hence $h,k,l$ are all even or all odd.

Two different L points differ by $\pm1$ in one, two or three components and by 0 in the others. The parity condition is met when all three differ, that is, for opposite points. The eight points thus form four pairs, and there are four distinct valleys. Half of each ellipsoid lies inside the first zone; the other half appears at the opposite point. Each pair therefore contributes one full ellipsoid.

**Density in one valley.** Let the minimum be at energy $E_0$, and let $q_i$ be the wavevector measured from it along the principal axes:
$$E=E_0+\sum_{i=1}^{3}\frac{\hbar^2q_i^2}{2m_im_e}.$$
Periodic boundary conditions in a volume $V$ give one wavevector per $(2\pi)^3/V$, and each holds two spin states. With the Boltzmann occupation $e^{-(E-\mu)/k_BT}$, the density is
$$n=\frac{2}{(2\pi)^3}\,e^{-(E_0-\mu)/k_BT}\prod_{i=1}^{3}\int_{-\infty}^{\infty}e^{-\hbar^2q_i^2/2m_im_ek_BT}\,dq_i.$$
The Gaussian integral $\int e^{-bq^2}dq=\sqrt{\pi/b}$, with $b=\hbar^2/2m_im_ek_BT$, gives $\sqrt{2\pi m_im_ek_BT}/\hbar$ for each axis. Since $(2\pi)^3\hbar^3=h^3$,
$$n=N\,e^{-(E_0-\mu)/k_BT},\qquad N=2\left(\frac{2\pi m_dm_ek_BT}{h^2}\right)^{3/2},\qquad m_d=(m_1m_2m_3)^{1/3}.$$
The anisotropy enters through $m_d$ alone. For one L valley it is $m_L=(m_lm_t^2)^{1/3}=0.2203$.

**Ratio of populations.** Put $E_0=0$ for $\Gamma$ and $E_0=\Delta$ for L:
$$n_\Gamma=N_\Gamma e^{\mu/k_BT},\qquad n_L=4N_Le^{(\mu-\Delta)/k_BT}.$$
On division, $\mu$ cancels, and so do the factors $T^{3/2}$ in $N_L$ and $N_\Gamma$:
$$\frac{n_L}{n_\Gamma}=R\,e^{-\Delta/k_BT},\qquad R=4\left(\frac{m_L}{m_\Gamma}\right)^{3/2}.$$
Setting this to one and taking the logarithm gives $\ln R=\Delta/k_BT^*$, or
$$T^*=\frac{\Delta}{k_B\ln R}.$$

**Existence and uniqueness.** From $\ln(n_L/n_\Gamma)=\ln R-\Delta/k_BT$,
$$\frac{d}{dT}\ln\frac{n_L}{n_\Gamma}=\frac{\Delta}{k_BT^2}>0.$$
The ratio rises steadily from zero at low $T$ towards $R$ at high $T$. It passes through one once if $R>1$, and at no finite temperature if $R\le1$. Heating alone cannot equalize the populations unless the upper valleys have more states.

**Numbers.** One L valley has $(0.2203/0.067)^{3/2}=5.961$ times the states of $\Gamma$. Four of them give $R=23.84$ and $\ln R=3.1715$, so
$$T^*=\frac{3365.3\ \text{K}}{3.1715}=1061\ \text{K}.$$
The populations are therefore equal near 1060 K, where $k_BT^*=91.4$ meV. The ratio at other temperatures is:

| $T$ (K) | $n_L/n_\Gamma$ |
|---|---|
| 300 | 0.00032 |
| 600 | 0.087 |
| 900 | 0.57 |
| 1200 | 1.44 |
| 2000 | 4.43 |

Equal populations do not mean equal occupation of states. At $T^*$ a state at the L minimum is occupied $e^{-\Delta/k_BT^*}=1/R=0.042$ times as often as one at the $\Gamma$ minimum. The larger number of L states makes up for this.

## Comparison

The dimensional guess of 3365 K is too high by the factor $\ln R\approx3.2$. The estimate that counts states, 1120 K, is about 6 % above the model result. Scaling leaves an unknown constant in front of each number of states, but both valleys have quadratic energies and the same form of distribution. The constant is therefore the same for both and cancels in the ratio. The remaining difference comes from rounding $R=23.84$ down to 20.

The logarithm softens such errors without removing them. With the masses and $\Delta$ held fixed, one L valley instead of four would give 1885 K, and eight would give 871 K.

The input values matter as well. At fixed masses,
$$\frac{\partial T^*}{\partial\Delta}=\frac{1}{k_B\ln R},$$
which is 36.6 K for each 10 meV of separation. At fixed $\Delta$ and L masses, $\ln R$ contains $-\tfrac32\ln m_\Gamma$, so
$$\frac{\partial T^*}{\partial\ln m_\Gamma}=-\frac{\Delta}{k_B(\ln R)^2}\left(-\frac32\right)=\frac{3T^*}{2\ln R}.$$
This is 5 K for each 1 % of $m_\Gamma$. The separation alone does not fix $T^*$; the masses must be stated with it.

## What the model neglects

Each correction below is applied separately to the same example, except that unequal valley temperatures are considered together with a cold lattice. Integrals without a closed form were evaluated by numerical quadrature, and shifted crossings were found by numerical root finding.

**Nonparabolic valleys.** Measure $E$ from the minimum of a valley and replace the parabolic relation by $E(1+\alpha E)=\hbar^2q^2/2mm_e$. For an ellipsoid, first rescale its axes to make it spherical. The density of states is proportional to $q^2\,dq/dE$. Because $q\propto\sqrt{E(1+\alpha E)}$,
$$g(E)\propto\sqrt{E(1+\alpha E)}\,(1+2\alpha E).$$
With $x=E/k_BT$, the thermal number of states grows by the factor
$$B=\frac{2}{\sqrt\pi}\int_0^\infty\sqrt{x(1+\alpha k_BTx)}\,(1+2\alpha k_BTx)\,e^{-x}dx.$$
To first order in $\alpha$, the integrand is $\sqrt x\,e^{-x}(1+\tfrac52\alpha k_BTx)$. The mean of $x$ with weight $\sqrt x\,e^{-x}$ is $\tfrac32$, so $B\approx1+\tfrac{15}{4}\alpha k_BT$.

For rough values $\alpha_\Gamma=0.61$ and $\alpha_L=0.46$ eV$^{-1}$, the full integrals at $T^*$ give $B_\Gamma=1.219$ and $B_L=1.163$. The crossing condition becomes $R(B_L/B_\Gamma)e^{-\Delta/k_BT}=1$. Correcting $\Gamma$ alone moves the crossing to 1137 K; correcting both valleys moves it to 1077 K. The two corrections largely cancel, so applying one without the other is worse than applying neither, if the two-valley result is the reference.

**Fermi statistics.** Let $z=e^{\mu/k_BT}$. For small $z$ the Fermi function expands as $ze^{-x}-z^2e^{-2x}+\dots$, and integrating the second term over $\sqrt x\,dx$ brings a factor $2^{-3/2}$. Thus
$$n_\Gamma\approx N_\Gamma z\left(1-\frac{z}{2^{3/2}}\right).$$
In the L valleys $z$ is replaced by $z/R$ at $T^*$, so their correction is much smaller. The Pauli principle therefore limits $\Gamma$ more, and equality comes at a lower temperature.

Take a total density $n_\Gamma+n_L=10^{17}$ cm$^{-3}$. With $N_\Gamma=2.9\times10^{18}$ cm$^{-3}$ at $T^*$, $z\approx0.5\times10^{17}/2.9\times10^{18}=0.017$. The full Fermi integrals put the crossing at 1059 K. At $10^{18}$ cm$^{-3}$ it is at 1041 K.

**X valleys.** Three further valleys are taken to have their minima at the X points, 0.48 eV above $\Gamma$, with masses 1.3 and 0.23 (rough values). The same derivation gives
$$\frac{n_X}{n_\Gamma}=3\,\frac{\sqrt{1.3\times0.23^2}}{0.067^{3/2}}\,e^{-0.48\,\text{eV}/k_BT^*}=0.238.$$
They leave $n_L/n_\Gamma$ unchanged, but hold $0.238/2.238=10.6\,\%$ of all electrons. At equality, $\Gamma$ and L thus hold somewhat less than half each.

**A lattice colder than the electrons.** Electrons pass between valleys by absorbing or emitting phonons of energy $\hbar\omega$, and the phonon number $N_q$ is set by the lattice. Let the occupations be $A_\Gamma e^{-E/k_BT}$ and $A_Le^{-E/k_BT}$, with $E$ now measured from the $\Gamma$ minimum in both. A common quasi-Fermi level means $A_L=A_\Gamma$. Assume a constant coupling, and define
$$J=\int g_\Gamma(E)g_L(E+\hbar\omega)e^{-E/k_BT}dE,\quad K=\int g_L(E)g_\Gamma(E+\hbar\omega)e^{-E/k_BT}dE.$$
Absorption carries the factor $N_q$ and emission $N_q+1$. With $y=e^{-\hbar\omega/k_BT}$, equal flows up and down require
$$A_\Gamma[N_qJ+(N_q+1)yK]=A_L[(N_q+1)yJ+N_qK].$$
Solving for $A_L/A_\Gamma$ and subtracting one gives
$$\frac{A_L}{A_\Gamma}-1=\frac{[N_q-(N_q+1)y]\,(J-K)}{(N_q+1)yJ+N_qK}.$$
If the phonons have the electron temperature, $N_q/(N_q+1)=y$, and the right side vanishes: the Boltzmann ratio holds. If they are colder, the square bracket is negative.

The sign of $J-K$ follows from measuring $E$ from each threshold. Apart from common factors, $J$ contains $e^{\hbar\omega/k_BT}\sqrt{\Delta-\hbar\omega+x}$ and $K$ contains $\sqrt{\Delta+\hbar\omega+x}$, both with weight $\sqrt x\,e^{-x/k_BT}$, where $x$ is now an energy. For $\hbar\omega=28$ meV at $T^*$ the exponential is 1.36, while the ratio of the roots is at most $\sqrt{0.318/0.262}=1.10$. Hence $J>K$, and a cold lattice lowers the L population. At $T=T^*$ with 300 K phonons, $n_L/n_\Gamma=0.916$, and equality moves up to 1091 K.

**Unequal valley temperatures.** Keep $\Gamma$ at $T^*$ and the phonons at 300 K, but let the L electrons be at 600 K, an assumed value. The upward rate per $\Gamma$ electron is unchanged. The return rate per L electron falls, because cooler L electrons have lower energies and find fewer $\Gamma$ states to enter, $g_\Gamma$ growing as $\sqrt E$. The ratio rises from 0.916 to 0.986.

**Energetic tails.** By energy conservation, impact ionization needs an electron energy, measured from the $\Gamma$ minimum, of at least the band gap $E_g$, roughly 1.42 eV. The fraction of $\Gamma$ electrons above it,
$$\frac{2}{\sqrt\pi}\int_{E_g/k_BT^*}^{\infty}\sqrt x\,e^{-x}dx=8\times10^{-7},$$
is very small. Its effect on the populations also depends on the ionization rate, which is not calculated here. An L electron already has the energy $\Delta$ at the bottom of its valley, so for L the lower limit of the integral is $(E_g-\Delta)/k_BT^*$. The fraction is then about $2\times10^{-5}$, which is larger but still very small. Both values assume parabolic valleys, which is poor this far above the minima: $\alpha E$ is 0.87 for $\Gamma$ and 0.52 for L at the thresholds. With the nonparabolic density of states the fractions become about $3\times10^{-6}$ and $4\times10^{-5}$, so only their order of magnitude is meaningful.

**The model beside real GaAs.** The parameters are in the usual range for GaAs, where transfer from the light $\Gamma$ valley to heavier valleys underlies negative differential mobility. In a device under high field, the lattice is colder than the electrons, and the valleys need not share a temperature or have Boltzmann distributions. For the cases computed here, the cold lattice raises the crossing by 30 K, and nonparabolicity of both valleys raises it by 16 K; applied together they raise it by about 40 K. The cold-lattice shift depends on the assumed phonon energy: it is 15 K for 20 meV and 47 K for 36 meV. A change of 10 meV in $\Delta$ has an effect of similar size, and the spread of the inputs can outweigh all these corrections. The value $m_\Gamma=0.067$ belongs to low lattice temperature; about 0.063, appropriate near 300 K, gives 1031 K. A separation $\Delta=0.33$ eV, used in some transport models, gives 1207 K with the stated masses. Apart from Fermi statistics, the influence of a non-Boltzmann distribution has not been estimated. The value of 1060 K is thus a thermal reference point for the stated masses. The field needed to reach it depends on how fast the electrons lose energy, which this calculation does not treat.
